# Second-order Douglas-Kroll-Hess Hamiltonian: two derivations and 1s energies, part 1

(Sections cited here and not found follow in the second part.)

## Conventions and the free-particle picture

Units are Hartree atomic units with $m=1$ and $c=137.036$. The Hamiltonian is $H=H_0+V$ with $H_0=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2$. The matrix $\beta$ has diagonal blocks $+1,-1$, each $\alpha_j$ has $\sigma_j$ in both off-diagonal blocks, and so $\beta\alpha_j=-\alpha_j\beta$ and $(\boldsymbol\alpha\cdot\mathbf p)^2=p^2$. The potential $V(\mathbf r)$ multiplies the unit matrix and has the kernel $V(\mathbf p,\mathbf p')=(2\pi)^{-3}\int d^3r\,e^{-i(\mathbf p-\mathbf p')\cdot\mathbf r}V(\mathbf r)$. An operator is even if it commutes with $\beta$ (block diagonal) and odd if it anticommutes with $\beta$ (block off-diagonal). A product of two odd operators is even. Orders count powers of $\lambda$ under $V\to\lambda V$, with $p$ and $c$ kept exact. The expansion is formal, and convergence of the full series is not claimed.

Define

$$E=c\sqrt{p^2+c^2},\qquad A=\sqrt{\frac{E+c^2}{2E}},\qquad R=\frac{c\,\boldsymbol\alpha\cdot\mathbf p}{E+c^2},\qquad U_0=A(1+\beta R).$$

Since $c^2p^2=(E-c^2)(E+c^2)$, we have $R^2=(E-c^2)/(E+c^2)$, so $1+R^2=A^{-2}$ and $1-R^2=2c^2/(E+c^2)$. $R$ is Hermitian and odd, so $(\beta R)^\dagger=R\beta=-\beta R$ and $(\beta R)^2=-R^2$. Then $U_0U_0^\dagger=A^2(1+\beta R)(1-\beta R)=A^2(1+R^2)=1$.

The operator $\beta R$ anticommutes with $\beta$, and with $\boldsymbol\alpha\cdot\mathbf p$ because moving $\boldsymbol\alpha\cdot\mathbf p$ through $\beta$ costs a sign while it commutes with $R$. Hence $H_0(1-\beta R)=(1+\beta R)H_0$ and

$$U_0H_0U_0^\dagger=A^2(1-R^2+2\beta R)(c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2).$$

The odd part is $A^2[(1-R^2)c\,\boldsymbol\alpha\cdot\mathbf p+2c^2\beta R\beta]=A^2[2c^2R-2c^2R]=0$. The even part is

$$A^2\beta\,\frac{2c^4+2c^2p^2}{E+c^2}=A^2\beta\,\frac{2E^2}{E+c^2}=\beta E.$$

The potential does not commute with $A$ or $R$, but it commutes with $\beta$:

$$U_0VU_0^\dagger=A(1+\beta R)V(1-\beta R)A=A\,(V+\beta RV-V\beta R-\beta RV\beta R)\,A.$$

In the last term $RV\beta=-\beta RV$, so $-\beta RV\beta R=+RVR$. The result splits into an even and an odd part,

$$\mathcal E_1=A(V+RVR)A,\qquad \mathcal O_1=\beta A[R,V]A,\qquad H_1=U_0HU_0^\dagger=\beta E+\mathcal E_1+\mathcal O_1 .$$

This is exact. With $r=c\,\boldsymbol\sigma\cdot\mathbf p/(E+c^2)$, both diagonal blocks of $\mathcal E_1$ have the form $A(V+rVr)A$, called $e_+$ and $e_-$ according to the space they act on. The upper-right block of $\mathcal O_1$ is $o=A(rV-Vr)A$ and the lower-left block is $-o$, which equals $o^\dagger$. Thus

$$H_1=\begin{pmatrix}E+e_+&o\\ o^\dagger&-E+e_-\end{pmatrix},\qquad o(\mathbf p,\mathbf p')=A_p\,(r_{\mathbf p}-r_{\mathbf p'})\,A_{p'}\,V(\mathbf p,\mathbf p').$$

Dropping $o$ gives the first-order Hamiltonian $h_{\rm DKH1}=E-c^2+e_+$. The identity $(\boldsymbol\sigma\cdot\mathbf p)(\boldsymbol\sigma\cdot\mathbf p')=\mathbf p\cdot\mathbf p'+i\boldsymbol\sigma\cdot(\mathbf p\times\mathbf p')$ separates the kernel of $rVr$ into a spin-free part and a spin-orbit part. Both derivations start from $H_1$.

## First derivation: a unitary transformation that removes $\mathcal O_1$

Let $W$ be odd, anti-Hermitian and of first order in $V$, and let $U_1=1+W+a_2W^2+a_3W^3+\dots$ with real coefficients (a coefficient of the linear term can be absorbed in $W$). Because $W^\dagger=-W$, $U_1^\dagger=1-W+a_2W^2-a_3W^3+\dots$, and $U_1U_1^\dagger=1+(2a_2-1)W^2+O(W^4)$, the cubic terms cancelling in pairs. Unitarity forces $a_2=\tfrac12$ and leaves $a_3$ free. For any operator $B$, multiplying out gives

$$U_1BU_1^\dagger=B+(WB-BW)+\left(\tfrac12W^2B-WBW+\tfrac12BW^2\right)+O(W^3),$$

and the second bracket is $\tfrac12[W,[W,B]]$. With $B=H_1$, sorted by order,

$$U_1H_1U_1^\dagger=\beta E+\big(\mathcal E_1+\mathcal O_1+[W,\beta E]\big)+\big([W,\mathcal E_1]+[W,\mathcal O_1]+\tfrac12[W,[W,\beta E]]\big)+O(V^3).$$

The first-order odd part vanishes if $[W_1,\beta E]=-\mathcal O_1$. Oddness gives $W_1\beta=-\beta W_1$, so the commutator is $-\beta W_1E-\beta EW_1$, and the condition is

$$EW_1+W_1E=\beta\mathcal O_1=A[R,V]A.$$

The commutator with $\beta E$ has become an anticommutator with $E$. In momentum space $E$ is a multiplication, the left side has the kernel $(E_p+E_{p'})W_1(\mathbf p,\mathbf p')$, and

$$W_1(\mathbf p,\mathbf p')=\frac{A_p\,(R_{\mathbf p}-R_{\mathbf p'})\,A_{p'}\,V(\mathbf p,\mathbf p')}{E_p+E_{p'}} .$$

The denominator is the distance from the free level $+E_p$ to the free level $-E_{p'}$. It is at least $2c^2$, so the division is always allowed and the solution is unique. The kernel is anti-Hermitian as assumed, since $V(\mathbf p',\mathbf p)^*=V(\mathbf p,\mathbf p')$ while $R_{\mathbf p}-R_{\mathbf p'}$ changes sign. In blocks, $W_1$ has $w$ at the upper right and $-w^\dagger$ at the lower left, with $Ew+wE=o$, that is $w(\mathbf p,\mathbf p')=o(\mathbf p,\mathbf p')/(E_p+E_{p'})$.

At second order $[W_1,\mathcal E_1]=\mathcal O_2$ is odd. The two even terms combine through the condition on $W_1$:

$$\mathcal E_2=[W_1,\mathcal O_1]+\tfrac12[W_1,-\mathcal O_1]=\tfrac12[W_1,\mathcal O_1].$$

Inserting $\mathcal O_1=\beta(EW_1+W_1E)$ and moving $\beta$ to the left,

$$\mathcal E_2=-\tfrac12\beta\left[W_1(EW_1+W_1E)+(EW_1+W_1E)W_1\right]=-\beta\left(W_1EW_1+\tfrac12\{W_1^2,E\}\right).$$

The upper block of $W_1\mathcal O_1$ is $wo^\dagger$ and that of $\mathcal O_1W_1$ is $-ow^\dagger$; the upper blocks of $W_1EW_1$ and $W_1^2$ are $-wEw^\dagger$ and $-ww^\dagger$. Therefore

$$e_2=\tfrac12\left(wo^\dagger+ow^\dagger\right)=wEw^\dagger+\tfrac12\{ww^\dagger,E\},\qquad h_{\rm DKH2}=E-c^2+A(V+rVr)A+e_2 .$$

It remains to show that dropping $\mathcal O_2$ costs nothing at this order. A second transformation with an odd generator $W_2$ of second order, fixed by $[W_2,\beta E]=-\mathcal O_2$, adds $[W_2,\mathcal E_1]$, which is odd and of third order, and even terms such as $[W_2,\mathcal O_2]$, which are of fourth order or higher. So the even terms through third order come from $U_1$ alone. At third order, the terms with three factors $W_1$ and $\beta E$ (these contain $a_3$) are odd, and so is $\tfrac12[W_1,[W_1,\mathcal O_1]]$. The only even term is $\mathcal E_3=\tfrac12[W_1,[W_1,\mathcal E_1]]$. It is the first term that DKH2 neglects, and adding its upper block gives DKH3.

## Second derivation: eliminating the lower component

No generator is introduced here. Suppose that the states of $H_1$ belonging to the electronic branch form a subspace in which the lower half is determined by the upper half $a$ through a linear operator $X$, so that every such state is $(a,Xa)$. The subspace is invariant under $H_1$: applying $H_1$ to $(a,Xa)$ must give $(La,XLa)$ for some operator $L$. The upper row defines $L$ and the lower row is an equation for $X$:

$$L=E+e_++oX,\qquad o^\dagger+(-E+e_-)X=X\,(E+e_++oX).$$

This Riccati equation is exact. For $V=0$ the electronic branch has $X=0$, so $X=X_1+X_2+\dots$ starts at first order, where the equation reads $o^\dagger-EX_1=X_1E$. Its kernel solution is

$$X_1(\mathbf q,\mathbf p')=\frac{o^\dagger(\mathbf q,\mathbf p')}{E_q+E_{p'}} ,$$

and comparison with the adjoint of $Ew+wE=o$ shows $X_1=w^\dagger$. The sum $E_q+E_{p'}$ arises because the lower diagonal block is $-E$ and $L$ begins with $+E$.

To second order $L=E+e_++ow^\dagger$, with $X_2$ entering only at third order. $L$ has the electronic eigenvalues, but it is not Hermitian: the kernel of $ow^\dagger$ carries the denominator $E_q+E_{p'}$, which refers to the right-hand momentum only. The reason is that the norm of the full state is $\langle a|S|a\rangle$ with $S=1+X^\dagger X$, not $\langle a|a\rangle$. Let $Y$ be the column operator $(1,X)$, so that $Y^\dagger Y=S$ and $H_1Y=YL$. Then $T=YS^{-1/2}$ satisfies $T^\dagger T=1$, and

$$h=T^\dagger H_1T=S^{-1/2}Y^\dagger YL\,S^{-1/2}=S^{1/2}LS^{-1/2}$$

is Hermitian, because $H_1$ is, and similar to $L$. With $S=1+ww^\dagger+O(V^3)$ we have $S^{\pm1/2}=1\pm\tfrac12ww^\dagger+O(V^3)$, and

$$h=E+e_++ow^\dagger+\tfrac12\left(ww^\dagger E-Eww^\dagger\right)+O(V^3).$$

Substituting $ow^\dagger=Eww^\dagger+wEw^\dagger$, the second-order term is

$$wEw^\dagger+\tfrac12Eww^\dagger+\tfrac12ww^\dagger E=e_2 ,$$

the operator of the first derivation. Written as a kernel,

$$e_2(\mathbf p,\mathbf p')=\tfrac12\int d^3q\;o(\mathbf p,\mathbf q)\,o^\dagger(\mathbf q,\mathbf p')\left[\frac1{E_p+E_q}+\frac1{E_q+E_{p'}}\right].$$

At $\mathbf p=\mathbf p'$ this is the second-order perturbation sum over negative-energy states, $oo^\dagger/[E_p-(-E_q)]$, which is non-negative: a positive level is pushed up by levels below it. A non-negative diagonal does not make the operator positive, since the anticommutator of the positive operators $ww^\dagger$ and $E$ need not be positive.

## What each derivation assumes

Both rest on the exact form of $H_1$ and on solving $EZ+ZE=M$ for $Z$, which needs only $E\ge c^2$. Both treat second-order coupling within the positive branch exactly, by leaving $e_+$ to be diagonalized, and only the coupling across the gap perturbatively.

The first derivation assumes that the generators are odd. An even anti-Hermitian piece added to $W_1$ would rotate the upper block within itself and give a different operator, changed already at first order through the commutator of that piece with $E$, whose spectrum after truncation at second order agrees with that of DKH2 up to terms of third order, so oddness is a choice that fixes the operator. The form of the function $U_1(W)$ is not a choice at this order, since unitarity fixes $a_2$. The argument that the dropped odd terms are harmless is a power count. In return the derivation delivers the negative-energy block, the next term $\mathcal E_3$, and the transformation $U_1U_0$ that must also be applied to any property operator.

The second derivation assumes that the electronic subspace is a graph over the upper components, meaning that each upper half $a$ belongs to exactly one state in it, and that $X$ is the solution connected to $X=0$. If the two branches stay separated as $\lambda$ grows from zero, the gap between them identifies the electronic subspace at every $\lambda$. Its arbitrary choice is the positive square root: $T$ could be multiplied on the right by any unitary operator. In return it defines the decoupled $h$ without any expansion, so DKH2 appears as the truncation of a definite operator.

The two choices agree at second order because the exponential of an odd anti-Hermitian operator with upper-right block $\omega$ has the upper diagonal block $\cos\sqrt{\omega\omega^\dagger}$, which is positive for small $\omega$, as $S^{-1/2}$ is. The second route therefore corresponds to a single odd generator. The first route uses a product, $e^{W_2}e^{W_1}=\exp(W_1+W_2+\tfrac12[W_2,W_1]+\dots)$, whose commutator is even and of third order. From third order on the two operators can differ by a unitary rotation, while their spectra agree order by order.

The numerical check tests $e_+$, $e_2$ and the order counts on a finite momentum grid. It builds $h$ without expansion: if the columns of $a$ are the upper halves of the normalized electronic eigenvectors, then $a^\dagger Sa=1$, so $a=S^{-1/2}u$ with $u$ unitary, and $h=u\,\varepsilon\,u^\dagger$ with $\varepsilon$ the eigenvalues. Finite differences of $h$ in $\lambda$ reproduce $e_+$ and $e_2$ with deviations $1.1\times10^{-7}$ and $2.8\times10^{-6}$ relative to the norm of the term, after each matrix element is divided by $\sqrt{pp'}$. Replacing every denominator by $2c^2$ gives a relative deviation of $7.34$ on this grid, which extends to about $p=27c$. Eigenvalue errors scale as $\lambda^{2.00}$, $\lambda^{2.99}$ and $\lambda^{4.00}$ for DKH1, DKH2 and DKH3. For the exponential, Cayley and square-root forms of $U_1$ the even remainder scales as $\lambda^{3.00}$ and the odd one as $\lambda^{2.00}$.

Removing the first-order odd term by a unitary transformation and eliminating the lower component lead to the same second-order term $e_2$, and a numerical check on a finite momentum grid supports it. What remains is to relate DKH2 to the expansion in $1/c$, set up the radial problem, and compute hydrogen-like 1s levels, including that of Hg⁷⁹⁺.
